# Primitive and bounded path-integral actions for an attractive Coulomb centre: test program

```python
# Hydrogen atom, atomic units, fixed nucleus, H = T + V, V = -Z/r (Z = 1 unless varied).
# tau: time step, rho0: free kernel, rho: exact kernel, E = -ln(largest eigenvalue)/tau.
# Under test:
#  (a) the primitive kernel with V cut at radius eps collapses (E -> -inf) as eps -> 0 at
#      fixed tau, but tends to the cut-potential energy E0(eps) as tau -> 0 at fixed eps;
#  (b) rho/rho0 <= B(x), x = Z sqrt(tau); rho(0,0)/rho0 = R(x), a zeta-function series;
#  (c) the cumulant action u1 is bounded, rho0 exp(-u1) <= rho, E1 >= -1/2, and
#      E1 + 1/2 = C tau^1.5 + tau^2 ln(tau)/6 + O(tau^2), C = 2 sqrt(2/pi) J.
import numpy as np, mpmath as mp
from numpy.polynomial.legendre import leggauss, legvander
from scipy.special import erf, erfc, lambertw, gamma, zeta
from scipy.linalg import eigh
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
pi = np.pi
EV = pc['Hartree energy in eV'][0]; KEL = pc['hartree-kelvin relationship'][0]
RMAX = 14.0; tau0 = 0.1

def panels(edges, h):
    gx, gw = leggauss(8); r = []; w = []
    for lo, hi in zip(edges[:-1], edges[1:]):
        e = np.linspace(lo, hi, int(np.ceil((hi - lo)/h - 1e-9)) + 1)
        for p, q in zip(e[:-1], e[1:]):
            r.append(p + (q - p)*(gx + 1)/2); w.append(gw*(q - p)/2)
    return np.concatenate(r), np.concatenate(w)

def energy(K, w, tau):
    A = np.sqrt(w)[:, None]*K*np.sqrt(w)[None, :]; n = len(w)
    return -np.log(eigh(A, eigvals_only=True, subset_by_index=[n-1, n-1])[0])/tau

def free_swave(r, tau):
    a, b = r[:, None], r[None, :]
    return -np.exp(-(a-b)**2/(2*tau))*np.expm1(-2*a*b/tau)/np.sqrt(2*pi*tau)

def primitive_energy(eps, tau):
    h = 2*np.sqrt(tau); edges = [0.0, eps]
    while edges[-1]*0.25 < h: edges.append(edges[-1]*1.25)
    r, w = panels(edges + [RMAX], h)
    f = np.exp(0.5*tau/np.maximum(r, eps))
    return energy(f[:, None]*free_swave(r, tau)*f[None, :], w, tau)

def cut_exact_energy(eps):
    def mismatch(E):
        k = np.sqrt(-2*E); q = np.sqrt(2*(E + 1/eps)); a = 1 - 1/k; z = 2*k*eps
        U = float(mp.re(mp.hyperu(a, 2, z))); dU = -a*float(mp.re(mp.hyperu(a+1, 3, z)))
        return q*np.cos(q*eps)*z*U - np.sin(q*eps)*2*k*(U*(1 - z/2) + z*dU)
    return brentq(mismatch, -0.5 + 1e-9, -0.4, xtol=1e-14)

tx, tw = leggauss(40); theta = (tx + 1)*pi/4; thw = tw*pi/4
def u1(r, rp, d2, tau):          # d2 = squared distance of the end points, s = sin^2 theta
    tot = 0.0
    for t, wt in zip(theta, thw):
        s = np.sin(t)**2
        m = np.sqrt(np.maximum((1-s)*r*r + s*rp*rp - s*(1-s)*d2, 1e-24))
        tot = tot + wt*np.sin(2*t)*erf(m/(np.sqrt(2*tau)*np.sin(t)*np.cos(t)))/m
    return -tau*tot

def cumulant_kernel(tau):
    h = 2*np.sqrt(tau)
    r, w = panels([0, h/16, h/8, h/4, h/2, h, RMAX], h)
    i, j = np.triu_indices(len(r)); keep = (r[j] - r[i]) < 7.5*np.sqrt(tau)
    i, j = i[keep], j[keep]; a, b = r[i][:, None], r[j][:, None]
    gx, gw = leggauss(24); top = np.minimum(2*a*b/tau, 32.0)
    y = top*(gx + 1)/2           # y = r r' (1 - cos angle)/tau
    act = u1(a, b, (a-b)**2 + 2*tau*y, tau)
    assert act.min() >= -np.sqrt(2*pi*tau)*(1 + 1e-6) and act.max() < 0
    val = (np.exp(-y - act)*gw*top/2).sum(1)*np.exp(-(r[i]-r[j])**2/(2*tau))/np.sqrt(2*pi*tau)
    K = np.zeros((len(r), len(r))); K[i, j] = val; K[j, i] = val
    return r, w, K

# Legendre-Galerkin diagonalization of the s-wave Hamiltonian in a box of radius L
L, N = 20.0, 320; kk = np.arange(N); nrm = np.sqrt(4*kk + 6)
def basis(r):
    P = legvander(2*np.asarray(r)/L - 1, N + 1)
    return (P[:, :N] - P[:, 2:])/nrm, -(2*kk + 3)*P[:, 1:N+1]/nrm*2/L
qx, qw = leggauss(N + 10); qr = (qx + 1)*L/2; qw = qw*L/2
qb, qd = basis(qr); slope0 = basis(np.array([0.0]))[1][0]
S = qb.T@(qw[:, None]*qb); Tm = 0.5*qd.T@(qw[:, None]*qd); Vm = qb.T@((qw/qr)[:, None]*qb)
def spectrum(Z):
    mu, v = eigh(S, Tm - Z*Vm + S); ok = mu > 1e-4
    return 1/mu[ok] - 1, v[:, ok]/np.sqrt(mu[ok])
def ratio(spec, r, tau):         # rho(r,0)/rho0(r,0)
    E, v = spec; d0 = slope0@v
    left = d0 if r == 0 else (basis(np.array([r]))[0][0]@v)/r
    return (left*d0*np.exp(-tau*E)).sum()/(4*pi)*(2*pi*tau)**1.5*np.exp(r*r/(2*tau))
H1 = spectrum(1.0); assert abs(H1[0].min() + 0.5) < 1e-9
ck = [1.0, np.sqrt(2*pi)] + [2*np.sqrt(2*pi)*zeta(k+1)*2**(-k/2)/gamma(k/2) for k in range(1, 80)]
bk = [np.sqrt(pi)*2**(n/2)/gamma((n+1)/2) for n in range(81)]
R = lambda x: sum(c*x**n for n, c in enumerate(ck))
B = lambda x: 1 + np.sqrt(2*pi)*x*np.exp(2*x*x)*(1 + erf(np.sqrt(2)*x))

print(f"Z = 1, tau = {tau0} 1/Ha, 1/(k tau) = {KEL/tau0:.4e} K, min of r^2 e^(a/r) at {tau0/2} bohr")
for eps in (0.05, 0.01, 0.005, 0.002):
    I = float(mp.quad(lambda r: r*r*mp.exp(tau0/r), list(np.geomspace(eps, 1, 30))))
    print(f"I(eps={eps} bohr) = {I:.6g} bohr^3")
d = eps/tau0; Ia = eps**4/tau0*np.exp(1/d)*(1 + 4*d + 20*d*d + 120*d**3)
assert abs(I/Ia - 1) < 3e-4; print(f"asymptotic I(eps={eps} bohr) = {Ia:.6g} bohr^3")
prev = 0.0
for eps in (0.2, 0.1, 0.05, 0.02, 0.01, 0.008, 0.005, 0.002):
    E = primitive_energy(eps, tau0)
    ub = -np.log(4*pi/3*eps**3*(2*pi*tau0)**-1.5)/tau0 - 1/eps + 2*eps**2/tau0**2
    assert E <= ub and E < prev; prev = E
    print(f"primitive E(eps={eps} bohr) = {E:.6f} Ha, ball bound {ub:.3f} Ha")
Ea = -np.log(4*pi*(2*pi*tau0)**-1.5*eps**3*(1/3 + d + 4*d*d + 20*d**3))/tau0 - 1/eps
assert abs(E - Ea)*tau0 < 3e-4; print(f"deep-collapse formula at eps={eps} bohr: {Ea:.4f} Ha")
D = 3*(2*pi*tau0)**1.5/(4*pi); y = -lambertw(-tau0/(3*D**(1/3)), -1).real; ec = tau0/(3*y)
assert abs(ec - brentq(lambda e: 3*np.log(e) + tau0/e - np.log(D), 1e-4, tau0/3)) < 1e-10
Eabove, Ebelow = primitive_energy(2*ec, tau0), primitive_energy(0.8*ec, tau0)
assert Eabove > -0.7 and Ebelow < -20
print(f"D = {D:.5f} bohr^3, y = {y:.4f}, eps_c = {ec:.6f} bohr")
print(f"primitive E(2 eps_c) = {Eabove:.5f} Ha, E(0.8 eps_c) = {Ebelow:.3f} Ha")
Ec = cut_exact_energy(0.2); print(f"exact E0(eps=0.2 bohr) = {Ec:.8f} Ha"); errs = []
for t in (0.04, 0.02, 0.01, 0.005):
    errs.append(primitive_energy(0.2, t) - Ec)
    print(f"eps=0.2 bohr, tau={t} 1/Ha: primitive E - E0(eps) = {errs[-1]:.4e} Ha")
ae = np.abs(errs)
assert np.all(np.diff(ae) < 0) and ae[-1] < 3e-5 and 2.8 < ae[-2]/ae[-1] < 4.5
sh = cut_exact_energy(0.02) + 0.5; assert abs(sh/(2/3*0.02**2) - 1) < 0.06   # O(eps) correction
print(f"E0(eps=0.02 bohr)+1/2 = {sh:.4e} Ha, (2/3)eps^2 = {2/3*0.02**2:.4e} Ha")

# Gaussian average of 1/|x|, moment bound, exact kernel at the origin
m, sg = 0.7, 0.4
g = dblquad(lambda c, r: 2*pi*r*(2*pi*sg*sg)**-1.5*np.exp(-(r*r+m*m-2*r*m*c)/(2*sg*sg)), 0, 6, -1, 1)[0]
assert abs(g - erf(m/(sg*np.sqrt(2)))/m) < 1e-7 and g < np.sqrt(2/pi)/sg
inner = lambda t: quad(lambda s: 1.0, 0, t, weight='alg', wvar=(-.5, -.5))[0] if t > 0 else pi
assert abs(2/pi*quad(inner, 0, 1, weight='alg', wvar=(0, -.5))[0] - bk[2]) < 1e-7
assert all(c <= b*(1 + 1e-12) for c, b in zip(ck, bk))
assert abs(sum(b*0.9**n for n, b in enumerate(bk))/B(0.9) - 1) < 1e-12
for t in (tau0, 0.5, 2.0):
    bound = float(mp.nsum(lambda n: mp.exp(t/(2*n*n))/n**3, [1, mp.inf]))/pi
    cont = quad(lambda k: k*np.exp(-t*k*k/2)/(-np.expm1(-2*pi/k)), 0, np.inf, epsabs=1e-12)[0]/pi
    rs = R(np.sqrt(t))
    assert abs((bound + cont)*(2*pi*t)**1.5/rs - 1) < 1e-7 and abs(ratio(H1, 0, t)/rs - 1) < 1e-7
    assert -np.log(B(np.sqrt(t))) < -np.log(rs) < -np.sqrt(2*pi*t)
    print(f"tau={t} 1/Ha: R = {rs:.6f}, u(0,0) = {-np.log(rs):.6f}, u1(0,0) = {-np.sqrt(2*pi*t):.6f}, -ln B = {-np.log(B(np.sqrt(t))):.6f}")
def asr(a, b):
    c = min(np.tan(a)/np.tan(b), 1.0); return np.arcsin(c)/c if c > 1e-12 else 1.0
m2 = 8/pi*dblquad(asr, 0, pi/2, 0, lambda b: b, epsabs=1e-8, epsrel=1e-8)[0]
assert abs(m2 - pi**2/3) < 1e-6
print(f"<A^2>/(2 x^2) at origin = {m2:.6f}, bound {bk[2]:.4f}, half variance coefficient {m2-pi:.6f}")
rho_r0 = ((qb@H1[1])*((slope0@H1[1])*np.exp(-0.5*H1[0]))).sum(1)/(4*pi*qr)
two = (qw*4*pi*qr**2*rho_r0**2).sum()
assert abs(two*(2*pi)**1.5/R(1.0) - 1) < 1e-7
print(f"exact action, 2 slices of 0.5 1/Ha: rho(0,0) = {two:.7f}, series {R(1.0)/(2*pi)**1.5:.7f} bohr^-3")

# cumulant action: Kelbg form, Z-derivatives of the exact kernel, Jensen inequality
for r in (0.1, 0.3, 1.0):
    kel = -tau0/r*(1 - np.exp(-2*r*r/tau0) + np.sqrt(2*pi/tau0)*r*erfc(r*np.sqrt(2/tau0)))
    dq = -tau0/r*quad(lambda s: erf(r/np.sqrt(2*tau0*s*(1-s))), 0, 1, epsabs=1e-12, limit=200)[0]
    assert abs(kel - dq) < 1e-8 and abs(u1(r, r, 0.0, tau0)/kel - 1) < 1e-5
    print(f"r={r} bohr, tau={tau0} 1/Ha: u1(r,r) = {kel:.6f}, tau V = {-tau0/r:.6f}")
dZ = 0.05; Hp, Hm = spectrum(dZ), spectrum(-dZ)
for r in (0.0, 0.5, 1.5):
    lp, lm = np.log(ratio(Hp, r, 1.0)), np.log(ratio(Hm, r, 1.0))
    c1 = -np.sqrt(2*pi) if r == 0 else quad(lambda s: -erf(r*np.sqrt(s/(2*(1-s))))/(s*r), 0, 1)[0]
    ue = -np.log(ratio(H1, r, 1.0))
    assert abs(-(lp - lm)/(2*dZ)/c1 - 1) < 1e-4 and ue < c1
    if r == 0: assert abs((lp + lm)/(2*dZ*dZ)/(pi**2/3 - pi) - 1) < 2e-4
    print(f"tau=1 1/Ha, r={r} bohr: u(r,0) = {ue:.6f}, u1(r,0) = {c1:.6f}")
taus = np.array([0.4, 0.2, 0.1, 0.05, 0.025, 0.0125]); dE = []
for t in taus:
    r, w, K = cumulant_kernel(t); dE.append(energy(K, w, t) + 0.5); assert dE[-1] > 0
    print(f"tau={t} 1/Ha: E1 = {dE[-1]-0.5:.8f} Ha, (E1+1/2)/tau^1.5 = {dE[-1]/t**1.5:.5f}")
    if t == 0.4:
        s = r < 6; un = basis(r[s])[0]@H1[1]; ex = (un*np.exp(-t*H1[0]))@un.T
        gap = ex - K[np.ix_(s, s)]
        assert gap.min() > -1e-9 and gap.max() > 1e-3
        assert np.all(ex <= B(np.sqrt(t))*free_swave(r[s], t) + 1e-9)
dE = np.array(dE)
J = 26/45 - np.sqrt(2)/3*np.log(1 + np.sqrt(2)); C = 2*np.sqrt(2/pi)*J
Jq = 2*dblquad(lambda a, b: np.sqrt(a + b - 2*a*b) - np.sqrt(b - a), 0, 1, 0, lambda b: b)[0]
assert abs(J - Jq) < 1e-6
fq = quad(lambda q: (np.expm1(-0.15*q*q) - np.expm1(-0.4*q*q))/q**2, 0, np.inf)[0]
assert abs(8*fq - 4*np.sqrt(2*pi)*(np.sqrt(0.8) - np.sqrt(0.3))) < 1e-6
x = np.sqrt(taus[2:]); f = dE[2:]/x**3
Cfit = np.polyfit(x, f - x*np.log(x)/3, 3)[-1]; Cnolog = np.polyfit(x, f, 3)[-1]
# 2 percent allows for the neglected x^3 ln x and x^4 terms of the extrapolation
assert abs(Cfit/C - 1) < 0.02 and abs(Cnolog - C) > 2*abs(Cfit - C)
print(f"J = {J:.6f}, C = {C:.5f}, extrapolated C = {Cfit:.5f}, without log term {Cnolog:.5f} (a.u.)")
print(f"tau={tau0} 1/Ha: C tau^1.5 = {C*tau0**1.5:.5e} Ha, tau^2 ln(tau)/6 = {tau0**2*np.log(tau0)/6:.5e} Ha")
print(f"tau={tau0} 1/Ha: E1-E0 = {dE[2]:.5e} Ha = {dE[2]*EV:.4f} eV; E0 = {H1[0].min():.8f} Ha = {H1[0].min()*EV:.4f} eV")
print("all tests passed")
```

Running it gives:

```
Z = 1, tau = 0.1 1/Ha, 1/(k tau) = 3.1578e+06 K, min of r^2 e^(a/r) at 0.05 bohr
I(eps=0.05 bohr) = 0.388516 bohr^3
I(eps=0.01 bohr) = 0.393133 bohr^3
I(eps=0.005 bohr) = 4.25369 bohr^3
I(eps=0.002 bohr) = 9.03483e+11 bohr^3
asymptotic I(eps=0.002 bohr) = 9.0335e+11 bohr^3
primitive E(eps=0.2 bohr) = -0.483625 Ha, ball bound 29.988 Ha
primitive E(eps=0.1 bohr) = -0.500297 Ha, ball bound 39.783 Ha
primitive E(eps=0.05 bohr) = -0.509698 Ha, ball bound 49.077 Ha
primitive E(eps=0.02 bohr) = -0.527854 Ha, ball bound 46.146 Ha
primitive E(eps=0.01 bohr) = -1.081276 Ha, ball bound 16.880 Ha
primitive E(eps=0.008 bohr) = -7.843201 Ha, ball bound -1.433 Ha
primitive E(eps=0.005 bohr) = -64.101559 Ha, ball bound -62.340 Ha
primitive E(eps=0.002 bohr) = -335.489254 Ha, ball bound -334.856 Ha
deep-collapse formula at eps=0.002 bohr: -335.4889 Ha
D = 0.11890 bohr^3, y = 4.1031, eps_c = 0.008124 bohr
primitive E(2 eps_c) = -0.54186 Ha, E(0.8 eps_c) = -26.879 Ha
exact E0(eps=0.2 bohr) = -0.48135055 Ha
eps=0.2 bohr, tau=0.04 1/Ha: primitive E - E0(eps) = -3.9315e-04 Ha
eps=0.2 bohr, tau=0.02 1/Ha: primitive E - E0(eps) = -1.0213e-04 Ha
eps=0.2 bohr, tau=0.01 1/Ha: primitive E - E0(eps) = -2.6264e-05 Ha
eps=0.2 bohr, tau=0.005 1/Ha: primitive E - E0(eps) = -6.6983e-06 Ha
E0(eps=0.02 bohr)+1/2 = 2.5797e-04 Ha, (2/3)eps^2 = 2.6667e-04 Ha
tau=0.1 1/Ha: R = 2.243485, u(0,0) = -0.808030, u1(0,0) = -0.792665, -ln B = -0.886252
tau=0.5 1/Ha: R = 6.377750, u(0,0) = -1.852815, u1(0,0) = -1.772454, -ln B = -2.290329
tau=2.0 1/Ha: R = 49.124291, u(0,0) = -3.894354, u1(0,0) = -3.544908, -ln B = -5.958904
<A^2>/(2 x^2) at origin = 3.289868, bound 4.0000, half variance coefficient 0.148275
exact action, 2 slices of 0.5 1/Ha: rho(0,0) = 0.9195694, series 0.9195694 bohr^-3
r=0.1 bohr, tau=0.1 1/Ha: u1(r,r) = -0.599075, tau V = -1.000000
r=0.3 bohr, tau=0.1 1/Ha: u1(r,r) = -0.324034, tau V = -0.333333
r=1.0 bohr, tau=0.1 1/Ha: u1(r,r) = -0.100000, tau V = -0.100000
tau=1 1/Ha, r=0.0 bohr: u(r,0) = -2.672966, u1(r,0) = -2.506628
tau=1 1/Ha, r=0.5 bohr: u(r,0) = -2.242779, u1(r,0) = -2.093560
tau=1 1/Ha, r=1.5 bohr: u(r,0) = -1.685081, u1(r,0) = -1.589785
tau=0.4 1/Ha: E1 = -0.48300036 Ha, (E1+1/2)/tau^1.5 = 0.06720
tau=0.2 1/Ha: E1 = -0.49191369 Ha, (E1+1/2)/tau^1.5 = 0.09041
tau=0.1 1/Ha: E1 = -0.49639138 Ha, (E1+1/2)/tau^1.5 = 0.11411
tau=0.05 1/Ha: E1 = -0.49846932 Ha, (E1+1/2)/tau^1.5 = 0.13691
tau=0.025 1/Ha: E1 = -0.49937602 Ha, (E1+1/2)/tau^1.5 = 0.15786
tau=0.0125 1/Ha: E1 = -0.49975340 Ha, (E1+1/2)/tau^1.5 = 0.17645
J = 0.162294, C = 0.25898, extrapolated C = 0.25935, without log term 0.23937 (a.u.)
tau=0.1 1/Ha: C tau^1.5 = 8.18980e-03 Ha, tau^2 ln(tau)/6 = -3.83764e-03 Ha
tau=0.1 1/Ha: E1-E0 = 3.60862e-03 Ha = 0.0982 eV; E0 = -0.50000000 Ha = -13.6057 eV
all tests passed
```
